# When two identical parallel devices stop sharing heat equally

**Q.** Two identical devices sit side by side on a chip and share their terminal voltages. By symmetry they carry the same current and have the same temperature. What could make them unequal?

**A.** Noise makes one slightly hotter. If a hotter device draws more power at the same voltage, the disturbance feeds itself. Two relations describe this. The first is heat flow:

$$T_1-T_b=R_sP_1+R_mP_2,\qquad T_2-T_b=R_mP_1+R_sP_2 .$$

Here $T_b$ is the base-plate temperature, $R_s$ the self thermal resistance and $R_m$ the mutual one. I assume linear heat conduction, a mirror-symmetric layout and one temperature per device. The second relation is electrical: $P_i=P(T_i,u)$, where $u$ is the shared voltage and the electrical response is instantaneous. For small changes,

$$\delta P_i=g\,\delta T_i+h\,\delta u,\qquad g=\left.\frac{\partial P}{\partial T}\right|_u,\quad h=\left.\frac{\partial P}{\partial u}\right|_T .$$

**Q.** You cannot simply hold $u$ fixed. The supply has a resistance, so the shared voltage moves when the currents do.

**A.** It responds only to their sum. Let $\delta u=-r(\delta I_1+\delta I_2)$ and $\delta I_i=\alpha\,\delta T_i+\beta\,\delta u$. Substituting the second into the first gives

$$(1+2r\beta)\,\delta u=-r\alpha(\delta T_1+\delta T_2)
\;\Rightarrow\;
\delta u=c(\delta T_1+\delta T_2),\quad c=-\frac{r\alpha}{1+2r\beta}.$$

For unequal heating, $\delta T_1=-\delta T_2$, the sum vanishes and $\delta u=0$. This odd mode therefore has slope $g$ whatever the value of $r$. For equal heating, $\delta T_1=\delta T_2$, the slope is $g_e=g+2hc$, which does depend on the circuit. A resistor private to each device is different: it belongs inside $P(T,u)$ and changes $g$ itself.

**Q.** When does the odd disturbance grow?

**A.** Put $\delta P_1=-\delta P_2=p$ into the heat-flow relation. Then $\delta T_1=(R_s-R_m)p$, because the neighbour's cooling is subtracted. Write $R_-=R_s-R_m$ and give each device a heat capacity $C$. A temperature change $\theta=\delta T_1$ drives an outflow $\theta/R_-$ and an extra power $g\theta$, so

$$C\dot\theta=g\theta-\frac{\theta}{R_-}
\;\Rightarrow\;
\theta\propto e^{\lambda t},\qquad \lambda=\frac{R_-g-1}{R_-C}.$$

The equal state is unstable to unequal heating when

$$(R_s-R_m)\,g>1 .$$

If $R_m$ approaches $R_s$, the devices share one temperature and the required slope goes to infinity. If $g\le0$, the odd mode decays.

**Q.** Heat in a chip spreads through a continuum. One capacity per device might miss an oscillation, or a mode that grows earlier.

**A.** Divide the chip into any number of nodes, with temperatures $x$ in the left half and $-x$ in the right. Let the vector $b$ pick out the left device's node, where heat enters and temperature is sensed. The left half obeys

$$\mathcal C\dot x=-Kx+b\,p,\qquad p=g\,b^{\mathsf T}x,$$

with $\mathcal C$ the diagonal matrix of positive capacities. $K$ is symmetric because heat conduction is reciprocal. It is positive definite because $x^{\mathsf T}Kx$ is half the sum, over all links of the full network including those to the base plate, of conductance times squared temperature difference, and every node has a heat path to the base plate. In steady state $x=K^{-1}b\,p$, so the device temperature is $b^{\mathsf T}K^{-1}b\,p$, and therefore $b^{\mathsf T}K^{-1}b=R_-$.

Now set $y=\mathcal C^{1/2}x$:

$$\dot y=Sy,\qquad S=\mathcal C^{-1/2}(g\,bb^{\mathsf T}-K)\,\mathcal C^{-1/2}.$$

$S$ is real and symmetric, so its eigenvalues are real and no oscillation occurs. It has a positive eigenvalue if and only if some $x$ makes

$$y^{\mathsf T}Sy=g(b^{\mathsf T}x)^2-x^{\mathsf T}Kx$$

positive. Write $b^{\mathsf T}x=(K^{-1/2}b)^{\mathsf T}(K^{1/2}x)$ and apply Cauchy's inequality:

$$(b^{\mathsf T}x)^2\le R_-\,x^{\mathsf T}Kx .$$

For $g>0$ the form is thus at most $(gR_--1)\,x^{\mathsf T}Kx$, and nothing grows if $gR_-\le1$. If $gR_->1$, the choice $x=K^{-1}b$ gives $gR_-^2-R_-=R_-(gR_--1)>0$, and something does grow. Hidden nodes change the growth rate but not the threshold.

**Q.** You have tested only odd disturbances. Could both devices run away together first?

**A.** They can. The same argument for equal heating uses $R_+=R_s+R_m$ and $g_e$, so equal runaway requires $R_+g_e>1$. With stiff voltages, $r=0$ and $g_e=g$. Since $R_+>R_-$ when $R_m>0$, equal runaway then comes first as $g$ rises.

Now fix the total current, $r\to\infty$, so that $c\to-\alpha/(2\beta)$. If $P=VI$ with a separate fixed voltage $V$, then $g=V\alpha$ and $h=V\beta$, and $g_e=V\alpha-V\beta\,\alpha/\beta=0$. Equal runaway is suppressed while the odd criterion stands. Unequal heating is the first failure only when the circuit restrains the total in some such way.

**Q.** What is $g$ for an actual device? If I measure a transistor at constant current, its power does not change with temperature at all.

**A.** That measurement gives the wrong slope, because parallel devices share a voltage, not a current each. Take a bipolar transistor with junction voltage $V_j$ and a private emitter resistor $R_E$:

$$V_{BE}=V_j(I,T)+IR_E,\qquad I=A\,T^m e^{-q(E_a-V_j)/kT}.$$

$E_a$ is the band gap extrapolated to zero temperature, in volts. Taking the logarithm and solving,

$$V_j=E_a+\frac{kT}{q}\left[\ln\frac IA-m\ln T\right].$$

Differentiate at fixed $I$. The bracket equals $q(V_j-E_a)/kT$, so

$$\varphi\equiv-\left.\frac{\partial V_j}{\partial T}\right|_I=\frac{E_a-V_j}{T}+\frac{mk}{q},\qquad \left.\frac{\partial V_j}{\partial I}\right|_T=\frac{kT}{qI}.$$

At fixed $V_{BE}$, $0=-\varphi\,dT+(kT/qI+R_E)\,dI$. With $P=V_{CE}I$, which neglects base current and counts the resistor's heat as the finger's,

$$g=V_{CE}\frac{dI}{dT}=\frac{V_{CE}I\varphi}{kT/q+IR_E}.$$

The resistor lowers $g$. Since $g<V_{CE}\varphi/R_E$, the choice $R_E\ge R_-V_{CE}\varphi$ is sufficient for odd stability, with $\varphi$ taken at the operating point.

**Q.** Put numbers in.

**A.** Take a two-finger power transistor with $R_s=1200$ K/W, $R_m=160$ K/W, $R_E=3\ \Omega$ and $T_b=300$ K. The total current is fixed at 20 mA, so $I=10$ mA per finger in the equal state. The junction has $E_a=1.55$ V, $m=3$, and $V_j=1.35$ V at 10 mA and $T_r=300$ K. That reference point eliminates $A$:

$$V_j(T)=E_a-(E_a-1.35\text{ V})\frac{T}{T_r}-\frac{mkT}{q}\ln\frac{T}{T_r}\quad\text{at 10 mA}.$$

The temperature depends on $V_{CE}$ through $T=T_b+R_+V_{CE}I$, so I solved $R_-g=1$ by root-finding. The threshold is $V_{CE}=6.13$ V. There:

- $P=61.3$ mW and $T=300+1360\times0.0613=383.4$ K;
- $V_j=1.270$ V and $\varphi=0.280/383.4+3k/q=0.730+0.259=0.989$ mV/K;
- $kT/q=33.0$ mV and $IR_E=30$ mV;
- $g=61.3\times0.989/63.0=0.962$ mW/K, and $1040\times0.962\times10^{-3}=1.00$.

Without the emitter resistor, at the same current, the threshold falls to 2.94 V.

**Q.** And with stiff voltages instead of a fixed total current?

**A.** With $V_{BE}$ set to give the same 10 mA per finger, equal runaway begins at 4.62 V, before the odd threshold is reached. At 6.13 V the equal-mode gain is $1360/1040=1.31$.

An intermediate circuit shows how the restraint works. Keep the 6.13 V operating point, but let the shared $V_{BE}$ fall by 2 V and $V_{CE}$ by 100 V per ampere of total current. When both fingers gain $dI$, the total gains $2\,dI$. Each finger then behaves as if its resistor were $3+2\times2=7\ \Omega$, and

$$\frac{dI}{dT}=\frac{10\text{ mA}\times0.989\text{ mV/K}}{(33.0+70)\text{ mV}}=0.0960\text{ mA/K}.$$

The power changes by $dP=V_{CE}\,dI+I\,dV_{CE}=(6.13-0.01\times200)\,dI=4.13\text{ V}\times dI$. The equal-mode gain is $1360\times4.13\times0.0960\times10^{-3}=0.54$, which is stable. The odd gain is still 1.

**Q.** How fast does the imbalance grow just past the threshold?

**A.** Return to fixed total current and give each finger $C=1$ nJ/K, so $R_-C=1.04$ µs. Raise $V_{CE}$ by 5%. The loop gain $R_-g$ becomes 1.047, slightly less than 1.05 because both fingers run hotter, and the rise of the denominator $kT/q+IR_E$ outweighs the small increase in $\varphi$. Then $\lambda=0.0452$ µs$^{-1}$, a growth time of 22 µs. At 5% below threshold the gain is 0.953 and a disturbance decays at 0.0455 µs$^{-1}$.

Growth is slow compared with $R_-C$ because gain and loss nearly cancel. From a difference of 0.01 K to one of 10 K, the linear law predicts $22.1\ln1000=153$ µs. Numerical integration of the full transistor law, sampled every 1 µs, first shows more than 10 K at 154 µs, in agreement within the sampling step.

**Q.** Linear growth cannot continue for ever. Does one finger take all the current?

**A.** Not just past the threshold. Let the currents be $I(1\pm x)$. Total power is fixed, so the mean temperature $T_0$ stays put and the fingers sit at $T_0\pm\Delta x$, with $\Delta=R_-V_{CE}I$. Allow also a small mismatch: finger 1 needs $v$ less junction voltage than finger 2 at equal current and temperature. Both must have the same $V_{BE}$, so half the difference of $V_j+IR_E$ between the fingers, taken from the identical-device law, must equal $v/2$.

That half-difference is the part odd in $x$. Write $V_T=kT_0/q$, $\tau=\Delta/T_0$ and $L=\ln(I/A)-m\ln T_0$. For finger 1,

$$V_j=E_a+V_T(1+\tau x)\left[L+\ln(1+x)-m\ln(1+\tau x)\right].$$

To third order the odd parts are

$$(1+\tau x)\ln(1+x)\to x+\left(\tfrac13-\tfrac\tau2\right)x^3,\qquad
(1+\tau x)\ln(1+\tau x)\to\tau x-\tfrac16\tau^3x^3 .$$

The linear coefficient, with the resistor, is $V_T+IR_E+V_T\tau(L-m)$. Since $\varphi=-(k/q)(L-m)$, the last term is $-\varphi\Delta=-R_-g\,(V_T+IR_E)$. Hence

$$(V_T+IR_E)(1-R_-g)\,x+Bx^3=\frac v2,\qquad B=V_T\left(\frac13-\frac\tau2+\frac{m\tau^3}{6}\right).$$

At threshold $\tau=1040\times0.0613/383.4=0.166$, so $B=33.0\times0.253=8.3$ mV. It is positive, so for $v=0$ the split starts continuously from zero:

$$x^2\simeq\frac{(R_-g-1)(V_T+IR_E)}{B}.$$

At 5% over the threshold voltage this leading-order law gives $x\simeq\sqrt{0.047\times63.0/8.3}=0.60$. Solving the full steady equations by root-finding gives 0.54, so higher powers already matter. The fingers then carry 15.4 and 4.6 mA, at 424 and 352 K. At 1% over, the full solution already has $x=0.26$. Further above threshold the hot finger does take nearly everything: $x=0.85$ at 1.2 times the threshold voltage and $0.97$ at 1.5 times.

**Q.** Real fingers are never identical. Does the threshold still mean anything?

**A.** It marks where sensitivity to mismatch becomes large. Below threshold, for small $x$, drop the cubic term:

$$x=\frac{v}{2(V_T+IR_E)}\,\frac{1}{1-R_-g}.$$

Take $v=1$ mV at 90% of the threshold voltage, where $R_-g=0.905$. Without thermal feedback the imbalance would be 0.80%. Feedback multiplies it by $1/(1-0.905)$, about 10.5, giving 8.5%; the full law gives 8.4%. As the voltage is raised from a low value, the sharp onset of the ideal pair becomes a steep but smooth departure from equal sharing.

**Q.** How far can I trust 6.13 V for a real part?

**A.** Not to three figures. The parameters are rough typical values for a GaAs heterojunction power transistor with two $2\times20$ µm emitters at 20 µm pitch. Averaging the point-source rise $P/(2\pi\kappa r)$ over these rectangles on a half-space, with $\kappa=46$ W/(m K), gives 1221 and 162 K/W, close to the chosen resistances. One costly assumption is constant conductivity. In GaAs $\kappa$ falls roughly as $T^{-1.25}$. The variable $\psi=\int_{T_b}^{T}(\kappa/\kappa_{300})\,dT'$ still obeys linear heat flow in steady state, so I set $\psi=R_+P$ for the equal state and multiplied $R_-$ by the local factor $dT/d\psi=(T/300\text{ K})^{1.25}$. The threshold drops to 4.6 V, at 372 K. With this falling conductivity, a hotter base plate lowers it further: with the plate at 358 K as well, the threshold is 4.0 V, about 35% below the simple value.

**Q.** And the effects you have not put into the threshold?

**A.** At the 6.13 V operating point their sizes are as follows.

- *Uneven fingers.* Dividing each finger into ten segments of the half-space model, with the slope shared equally, and diagonalizing raises the effective $R_-$ by 2%. The slope is not in fact shared equally, because the middle of a finger is hotter and draws more current. Solving the segment model for that uneven state gives a threshold of 5.7 V, about 5% below the 6.02 V that uniform fingers have with the half-space resistances. The strongest pattern that is uneven within the fingers but the same in both has 0.77 of the odd mode's gain, so it is not the first to grow at fixed total current. This takes the emitter resistance as spread along the finger, 30 Ω in each segment. A single lumped resistor per finger would not oppose a shift of current within that finger; for evenly shared current the gain of this pattern at 6.13 V would then be about $0.77\times63.0/33.0=1.5$. In fact the current crowds into the middle of each finger well before that: in the segment model the odd mode becomes unstable near 3.7 V and this pattern near 4.0 V.
- *Avalanche.* The collector–base voltage is $6.13-1.30=4.83$ V. With a rough breakdown voltage of 20 V and a multiplication factor $1/[1-(4.83/20)^4]$, the current rises by 0.34% at fixed emitter current. With a current gain of 100 this avalanche current is a third of the base current, so it is small only for a low-resistance base drive; at fixed base current the collector current would rise by about 50%.
- *Base current.* For a current gain of 100 its heating is $1.30/(100\times6.13)=0.21\%$ of the power.
- *Base push-out.* At high current the moving charge $J/v_s$ exceeds the collector doping charge $qN$. If the junction's built-in voltage is neglected beside $V_{CB}$, the field at the base edge vanishes when $(J/v_s-qN)W^2/2\varepsilon=V_{CB}$. For $N=2\times10^{16}$ cm$^{-3}$, $W=0.7$ µm, $v_s=8\times10^6$ cm/s and relative permittivity 12.9, this gives 44 kA/cm². The built-in voltage, about 1.3 V for a heavily doped base, is not really small beside 4.83 V; adding it to $V_{CB}$ gives about 48 kA/cm². The fingers run at 25 kA/cm² when equal, but the hot finger of the 5% case, at 1.54 times that, comes close. These are averages over a finger; the hotter middle carries more. In the segment model at 5% above its own threshold it reaches about 56 kA/cm², past either limit, so the saturated split lies where the transistor law used here no longer holds.
- *Heat spreading.* With a heat capacity of 1.8 J/(cm³ K), the diffusion time $d^2/D$ is 0.16 µs over the emitter width and 16 µs over the pitch. One capacity cannot represent that range, so the 22 µs growth time is only indicative. The static criterion does not depend on it.
